# Why finite-difference grid energies can converge from below: test program

```python
# Result under test: the three-point kinetic operator of spacing h lowers a mode
# by h^2/24 * (kx^4 + ky^4 + kz^4) in Hartree atomic units. A smooth bound level
# in a fixed potential then obeys
# E_h = E - h^2/24 * sum_i <p_i^4> + O(h^4): it converges from below,
# while nested plane-wave bases converge from above.
# Example: one valence electron of C3+ in the GTH-PADE carbon pseudopotential.
# Internal units: hartree and bohr. Printed units: eV and angstrom.
import numpy as np
from scipy.constants import physical_constants
from scipy.special import erf, gamma
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf import gto, scf, cc
from pyscf.pbc import gto as pbcgto

EV = physical_constants['Hartree energy in eV'][0]
ANG = physical_constants['Bohr radius'][0] * 1e10
THREE_POINT = (1.0, -0.5)
FIVE_POINT = (1.25, -2.0 / 3.0, 1.0 / 24.0)


def apply_stencil(f, h, stencil, axis=0):
    out = stencil[0] * f
    for m in range(1, len(stencil)):
        out = out + stencil[m] * (np.roll(f, m, axis) + np.roll(f, -m, axis))
    return out / h**2


# ---- kinetic energy of single modes, from the stencil acting on waves ----
n_ring = 48
h_ring = 2 * np.pi / n_ring
x_ring = h_ring * np.arange(n_ring)
for m in (1, 2, 3):
    wave = np.exp(1j * m * x_ring)
    e3 = np.vdot(wave, apply_stencil(wave, h_ring, THREE_POINT)).real / n_ring
    e5 = np.vdot(wave, apply_stencil(wave, h_ring, FIVE_POINT)).real / n_ring
    ratio3 = (m**2 / 2 - e3) / (m**4 * h_ring**2 / 24)
    ratio5 = (m**2 / 2 - e5) / (m**6 * h_ring**4 / 180)
    # the next series terms are of relative size (kh)^2
    assert abs(ratio3 - 1) < 0.05 * (m * h_ring)**2
    assert abs(ratio5 - 1) < 0.10 * (m * h_ring)**2

X, Y, Z = np.meshgrid(x_ring, x_ring, x_ring, indexing='ij')
direction_ratio = []
for k in ((3, 0, 0), (2, 2, 1)):
    wave = np.exp(1j * (k[0] * X + k[1] * Y + k[2] * Z))
    e_grid = sum(np.vdot(wave, apply_stencil(wave, h_ring, THREE_POINT, ax)).real
                 for ax in range(3)) / n_ring**3
    k2 = sum(q * q for q in k)
    direction_ratio.append((k2 / 2 - e_grid) / (k2**2 * h_ring**2 / 24))
    expected = sum(q**4 for q in k) / k2**2
    assert abs(direction_ratio[-1] / expected - 1) < 0.01
print('Deficit over |k|^4 h^2/24, k along (3,0,0): %.4f' % direction_ratio[0])
print('Deficit over |k|^4 h^2/24, k along (2,2,1): %.4f' % direction_ratio[1])

# ---- one-dimensional Gaussian well: all positions of the grid ----
depth_ev, width_ang, ring_ang, n_fine = 80.0, 0.15, 12.0, 384
dx = ring_ang / ANG / n_fine
x = dx * (np.arange(n_fine) - n_fine // 2)
well = -depth_ev / EV * np.exp(-0.5 * (x * ANG / width_ang)**2)
k_fine = 2 * np.pi * np.fft.fftfreq(n_fine, dx)
T_fine = np.fft.ifft(0.5 * k_fine[:, None]**2
                     * np.fft.fft(np.eye(n_fine), axis=0), axis=0).real
levels, states = np.linalg.eigh((T_fine + T_fine.T) / 2 + np.diag(well))
E_well, psi_well = levels[0], states[:, 0]
print('Gaussian well: depth %.1f eV, width %.2f A, ring %.1f A'
      % (depth_ev, width_ang, ring_ang))
print('Gaussian well: converged ground energy %.4f eV' % (E_well * EV))
for stride in (2, 8, 16):
    h = stride * dx
    energies, norms = [], []
    for shift in range(stride):
        v = well[shift::stride]
        H = apply_stencil(np.eye(len(v)), h, THREE_POINT) + np.diag(v)
        energies.append(np.linalg.eigvalsh(H)[0])
        norms.append(np.sum(psi_well[shift::stride]**2))
    mean = np.dot(norms, energies)
    bound = (1 - psi_well @ np.roll(psi_well, stride)) / h**2 \
        + psi_well @ (well * psi_well)
    assert abs(sum(norms) - 1) < 1e-10
    assert mean <= bound + 1e-9 and bound < E_well
    assert min(energies) < E_well
    print('Well h=%.4f A: min %.4f, max %.4f, weighted mean %.4f eV'
          % (h * ANG, min(energies) * EV, max(energies) * EV, mean * EV))
assert max(energies) > E_well  # the coarsest grid can also err upwards

# ---- carbon pseudopotential ----
cell = pbcgto.M(atom='C 0 0 0', a=np.eye(3) * 10, basis='gth-szv',
                pseudo='gth-pade', verbose=0)
pp = cell._pseudo['C']
charge, r_loc, c_loc = sum(pp[0]), pp[1], pp[3]
r_proj = pp[5][0]
h_proj = float(np.asarray(pp[5][2]).ravel()[0])


def local_potential(r):
    r = np.maximum(r, 1e-8)
    t = r / r_loc
    poly = sum(c * t**(2 * i) for i, c in enumerate(c_loc))
    return -charge * erf(t / np.sqrt(2)) / r + np.exp(-t * t / 2) * poly


def projector(r):
    return (np.sqrt(2 / gamma(1.5)) / r_proj**1.5
            * np.exp(-0.5 * (r / r_proj)**2))


# ---- converged radial solution in a sine basis ----
n_rad, R_max = 240, 12.0
dr = R_max / (n_rad + 1)
i_rad = np.arange(1, n_rad + 1)
r_rad = dr * i_rad
k_rad = np.pi * i_rad / R_max
S = np.sqrt(2 / (n_rad + 1)) * np.sin(np.outer(k_rad, r_rad))
w_rad = projector(r_rad) * r_rad * np.sqrt(dr)
assert abs(w_rad @ w_rad - 1) < 1e-8
H_rad = (S.T * (k_rad**2 / 2)) @ S + np.diag(local_potential(r_rad)) \
    + h_proj * np.outer(w_rad, w_rad)
levels, states = np.linalg.eigh(H_rad)
E_ref = levels[0]
c2 = (S @ states[:, 0])**2
kinetic = np.sum(c2 * k_rad**2) / 2
p4 = np.sum(c2 * k_rad**4)
slope_law = 0.6 * p4 / 24  # s state: sum_i <p_i^4> = 3/5 <p^4>
slope_unit = EV / ANG**2
print('C3+ pseudopotential level, converged: %.4f eV' % (E_ref * EV))
print('C3+ kinetic energy: %.4f eV' % (kinetic * EV))
print('C3+ <p^4>: %.4f atomic units' % p4)
print('Predicted deficit / h^2: %.3f eV/A^2' % (slope_law * slope_unit))

# ---- three-dimensional solutions, functions even in x, y and z ----
half_ang = 3.0
half = half_ang / ANG


def lowest(matvec, start):
    op = LinearOperator((start.size, start.size), matvec=matvec, dtype=float)
    return eigsh(op, k=1, which='SA', v0=start, ncv=24, tol=1e-8,
                 return_eigenvectors=False)[0]


def radius(points):
    q = points**2
    return np.sqrt(q[:, None, None] + q[None, :, None] + q[None, None, :])


def grid_energy(n, stencil=THREE_POINT, on_point=False):
    h, size = half / n, 2 * n
    cols = n + 1 if on_point else n
    fold = np.zeros((size, cols))
    for j in range(cols):
        fold[j, j] += 1
        fold[(-j) % size if on_point else size - 1 - j, j] += 1
    fold /= np.linalg.norm(fold, axis=0)
    T = fold.T @ apply_stencil(np.eye(size), h, stencil) @ fold
    root_w = fold.sum(axis=0) * np.sqrt(h)
    r = radius(h * (np.arange(cols) + (0.0 if on_point else 0.5)))
    weight = (root_w[:, None, None] * root_w[None, :, None]
              * root_w[None, None, :])
    V = local_potential(r)
    b = projector(r) / np.sqrt(4 * np.pi) * weight

    def matvec(vector):
        f = np.asarray(vector).reshape(cols, cols, cols)
        out = (T @ f.reshape(cols, -1)).reshape(f.shape)
        out = out + np.matmul(T, f) + np.matmul(f, T) + V * f
        out += h_proj * np.sum(b * f) * b
        return out.ravel()

    return lowest(matvec, (np.exp(-1.5 * r) * weight).ravel())


def plane_wave_energy(cutoff, n=40):
    h = half / n
    pts = h * (np.arange(n) + 0.5)
    m_max = int(np.sqrt(2 * cutoff) * half / np.pi)
    k = np.pi * np.arange(m_max + 1) / half
    C = np.cos(np.outer(pts, k))
    C /= np.linalg.norm(C, axis=0)
    kin = radius(k)**2 / 2
    keep = kin <= cutoff
    r = radius(pts)
    V = local_potential(r)
    b = projector(r) / np.sqrt(4 * np.pi) * (2 * h)**1.5

    def transform(A, f):
        for _ in range(3):
            f = np.tensordot(f, A, axes=(0, 1))
        return f

    def matvec(vector):
        c = np.zeros(kin.shape)
        c[keep] = np.asarray(vector).ravel()
        f = transform(C, c)
        g = V * f + h_proj * np.sum(b * f) * b
        return (kin * c + transform(C.T, g))[keep]

    return lowest(matvec, np.exp(-kin[keep] / 4))


print('Half-width of the cubic box: %.2f A' % half_ang)
h_list, e_list = [], []
for n in (15, 20, 25, 30, 40):
    h_list.append(half / n)
    e_list.append(grid_energy(n))
    print('Three-point h=%.3f A: E %.4f eV, error %.4f eV, law %.4f eV'
          % (h_list[-1] * ANG, e_list[-1] * EV, (e_list[-1] - E_ref) * EV,
             -slope_law * h_list[-1]**2 * EV))
h_list, e_list = np.array(h_list), np.array(e_list)
assert np.all(e_list < E_ref) and np.all(np.diff(e_list) > 0)
slopes = (E_ref - e_list) / h_list**2
slope_found = np.polyfit(h_list[-3:]**2, slopes[-3:], 2)[-1]
# the tolerance covers the terms left after extrapolation in h^2
assert abs(slope_found / slope_law - 1) < 0.02
print('Extrapolated deficit / h^2 from grids: %.3f eV/A^2'
      % (slope_found * slope_unit))
print('Spacing for a 10 meV error by the leading law: %.4f A'
      % (np.sqrt(0.010 / EV / slope_law) * ANG))

for n, e3 in ((20, e_list[1]), (30, e_list[3])):
    e5 = grid_energy(n, FIVE_POINT)
    assert e5 < E_ref and E_ref - e5 < E_ref - e3
    print('Five-point h=%.3f A: error %.4f eV'
          % (half / n * ANG, (e5 - E_ref) * EV))

mid_coarse = grid_energy(10)
on_coarse = grid_energy(10, on_point=True)
on_fine = grid_energy(30, on_point=True)
spread_coarse = abs(on_coarse - mid_coarse)
spread_fine = abs(on_fine - e_list[3])
assert spread_fine < 0.01 * spread_coarse
print('h=%.3f A, atom midway between points, lowest even state: error %.4f eV'
      % (half / 10 * ANG, (mid_coarse - E_ref) * EV))
print('h=%.3f A, atom on a point: error %.4f eV'
      % (half / 10 * ANG, (on_coarse - E_ref) * EV))
print('Change with atom position at h=%.3f A: %.2e eV'
      % (half / 30 * ANG, spread_fine * EV))

pw = []
for cutoff_ev in (300.0, 600.0, 1200.0, 1800.0):
    pw.append(plane_wave_energy(cutoff_ev / EV))
    print('Plane waves, cutoff %.0f eV: E %.4f eV, error %+.3f meV'
          % (cutoff_ev, pw[-1] * EV, (pw[-1] - E_ref) * EV * 1000))
pw = np.array(pw)
# 0.1 meV allows for the finite box, absent from the radial solution
assert np.all((pw - E_ref) * EV > -1e-4) and np.all(np.diff(pw) < 0)
assert abs(pw[-1] - E_ref) * EV < 0.005

# ---- size of what the pseudopotential model leaves out ----
uhf, ccsd, relativistic = [], [], []
for ion_charge, spin in ((3, 1), (4, 0)):
    mol = gto.M(atom='C 0 0 0', charge=ion_charge, spin=spin,
                basis='unc-cc-pvtz', verbose=0)
    mf = scf.UHF(mol).run()
    uhf.append(mf.e_tot)
    ccsd.append(cc.UCCSD(mf).run().e_tot)
    relativistic.append(scf.UHF(mol).sfx2c1e().run().e_tot)
ip_uhf = uhf[1] - uhf[0]
ip_ccsd = ccsd[1] - ccsd[0]
ip_rel = relativistic[1] - relativistic[0]
assert abs(-E_ref / ip_uhf - 1) < 0.10
print('All-electron UHF ionization energy of C3+: %.3f eV' % (ip_uhf * EV))
print('Pseudopotential model minus UHF: %+.3f eV' % ((-E_ref - ip_uhf) * EV))
print('CCSD correlation shift: %+.4f eV' % ((ip_ccsd - ip_uhf) * EV))
print('Scalar-relativistic shift: %+.4f eV' % ((ip_rel - ip_uhf) * EV))
print('OK')
```

Output:

```
Deficit over |k|^4 h^2/24, k along (3,0,0): 0.9949
Deficit over |k|^4 h^2/24, k along (2,2,1): 0.4065
Gaussian well: depth 80.0 eV, width 0.15 A, ring 12.0 A
Gaussian well: converged ground energy -27.5240 eV
Well h=0.0625 A: min -27.6145, max -27.6145, weighted mean -27.6145 eV
Well h=0.2500 A: min -30.7572, max -27.9047, weighted mean -29.3396 eV
Well h=0.5000 A: min -55.1495, max -11.3087, weighted mean -34.7005 eV
C3+ pseudopotential level, converged: -64.2451 eV
C3+ kinetic energy: 20.4517 eV
C3+ <p^4>: 11.7292 atomic units
Predicted deficit / h^2: 28.494 eV/A^2
Half-width of the cubic box: 3.00 A
Three-point h=0.200 A: E -65.2433 eV, error -0.9982 eV, law -1.1398 eV
Three-point h=0.150 A: E -64.9727 eV, error -0.7276 eV, law -0.6411 eV
Three-point h=0.120 A: E -64.6959 eV, error -0.4508 eV, law -0.4103 eV
Three-point h=0.100 A: E -64.5489 eV, error -0.3038 eV, law -0.2849 eV
Three-point h=0.075 A: E -64.4111 eV, error -0.1660 eV, law -0.1603 eV
Extrapolated deficit / h^2 from grids: 28.463 eV/A^2
Spacing for a 10 meV error by the leading law: 0.0187 A
Five-point h=0.150 A: error -0.1113 eV
Five-point h=0.100 A: error -0.0256 eV
h=0.300 A, atom midway between points, lowest even state: error -0.0194 eV
h=0.300 A, atom on a point: error -13.0568 eV
Change with atom position at h=0.100 A: 2.51e-05 eV
Plane waves, cutoff 300 eV: E -62.3807 eV, error +1864.402 meV
Plane waves, cutoff 600 eV: E -63.8320 eV, error +413.099 meV
Plane waves, cutoff 1200 eV: E -64.2194 eV, error +25.723 meV
Plane waves, cutoff 1800 eV: E -64.2430 eV, error +2.069 meV
All-electron UHF ionization energy of C3+: 64.348 eV
Pseudopotential model minus UHF: -0.103 eV
CCSD correlation shift: +0.0955 eV
Scalar-relativistic shift: +0.0283 eV
OK
```
